# Viscosity of argon–helium mixtures from Wilke's rule: a program that tests the result

```python
"""Wilke's viscosity rule for argon with a little helium.

Result under test: the mixture is more viscous than pure argon for
0 < x < x_c exactly when r < r* = ((8(1+m))**(1/4) - 1)**2 / sqrt(m).
x: helium mole fraction; m: helium/argon mass ratio;
r: argon/helium viscosity ratio (r > 1);
a, b: Wilke factors phi(Ar,He) and phi(He,Ar).
A hard-sphere kinetic theory with additive diameters gives a comparison.
Its printed figures are one-term values; with more terms the rise
survives, but its peak falls to about 0.5 %.
Its rise depends strongly on the cross diameter, so its distance from
Wilke's rule does not measure the error of that rule.
Pure viscosities and temperature exponents are rough typical inputs.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar

T = 300.0
kT = const.k * T
M_AR, M_HE = 39.95, 4.003          # g/mol
MU_AR, MU_HE = 23.0, 20.0          # uPa s, rough values at 300 K
X_EX = 0.10                        # helium fraction of the example
P_TORR, CHANNEL = 100.0, 0.020     # Torr, m


def wilke_phi(mu_i, mu_j, m_i, m_j):
    top = (1 + np.sqrt(mu_i / mu_j) * (m_j / m_i) ** 0.25) ** 2
    return top / np.sqrt(8 * (1 + m_i / m_j))


def wilke(x, mu=(MU_AR, MU_HE), mass=(M_AR, M_HE)):
    """Mixture viscosity as the explicit double sum of the rule."""
    frac = (1 - x, x)
    total = 0.0
    for i in range(2):
        den = sum(frac[j] * wilke_phi(mu[i], mu[j], mass[i], mass[j])
                  for j in range(2))
        total += frac[i] * mu[i] / den
    return total


def threshold(m):
    return ((8 * (1 + m)) ** 0.25 - 1) ** 2 / np.sqrt(m)


def initial_slope(func, h=1e-6):
    return (func(h) - func(0.0)) / h


# ---------- Wilke's rule: derived formulas against the definition ----------
m = M_HE / M_AR
r = MU_AR / MU_HE
a = wilke_phi(MU_AR, MU_HE, M_AR, M_HE)
b = wilke_phi(MU_HE, MU_AR, M_HE, M_AR)
assert abs(b - a / (r * m)) < 1e-12 * b

gain, loss = MU_HE / b, a * MU_AR
slope = initial_slope(wilke)
assert abs(slope - (gain - loss)) < 1e-4
assert slope > 0 and r < threshold(m) and a < np.sqrt(m)

x_c = (1 / r - a * b) / ((1 - a) / r - a * (b - 1))
x_c_num = brentq(lambda x: wilke(x) - MU_AR, 0.01, 0.999)
assert abs(x_c - x_c_num) < 1e-9
inside = np.linspace(0.001, x_c - 0.001, 400)
outside = np.linspace(x_c + 0.001, 1.0, 100)
assert np.all(wilke(inside) > MU_AR) and np.all(wilke(outside) < MU_AR)

s = 1 / (r * np.sqrt(m))
x_m = (s - b) / (s * (1 - a) + 1 - b)
peak = minimize_scalar(lambda x: -wilke(x), bounds=(0, 1),
                       method="bounded", options={"xatol": 1e-9})
assert abs(x_m - peak.x) < 1e-5

# The critical viscosity ratio, found numerically for many mass ratios
for mass_ratio in (0.01, 0.05, m, 0.3, 1.0, 3.0, 10.0):
    def slope_at(ratio):
        return initial_slope(
            lambda x: wilke(x, (ratio, 1.0), (1.0, mass_ratio)))
    r_num = brentq(slope_at, 0.02, 50.0)
    assert abs(r_num / threshold(mass_ratio) - 1) < 1e-4

# Same viscosities but equal masses: the rise must vanish
mu_equal_mass = wilke(X_EX, mass=(M_AR, M_AR))
assert mu_equal_mass < MU_AR


# ---------- Hard-sphere kinetic theory, one-term stress balance ----------
def own_and_partner(m_i, m_j):
    """Stress-loss coefficients of species i in units of kT*g_mean."""
    f_i, f_j = m_i / (m_i + m_j), m_j / (m_i + m_j)
    return 8 / 3 * f_i * f_j + 8 / 5 * f_j**2, -16 / 15 * f_i * f_j


def mean_speed(m_i, m_j):
    reduced = m_i * m_j / (m_i + m_j) * const.atomic_mass
    return np.sqrt(8 * kT / (np.pi * reduced))


def diameter(mu, mass):
    """Hard-sphere diameter (m) from a pure viscosity in uPa s."""
    root = np.sqrt(np.pi * mass * const.atomic_mass * kT)
    return np.sqrt(5 / 16 * root / (np.pi * mu * 1e-6))


def hard_sphere(x, mu=(MU_AR, MU_HE), mass=(M_AR, M_HE), cross=1.0):
    """Mixture viscosity in uPa s; cross scales the mean diameter."""
    frac = (1 - x, x)
    d = [diameter(mu[i], mass[i]) for i in range(2)]
    matrix = np.zeros((2, 2))
    for i in range(2):
        for j in range(2):
            d_ij = 0.5 * (d[i] + d[j]) * (1.0 if i == j else cross)
            own, partner = own_and_partner(mass[i], mass[j])
            rate = frac[j] * np.pi * d_ij**2 * mean_speed(mass[i], mass[j])
            matrix[i, i] += rate * own
            matrix[i, j] += rate * partner
    amplitude = np.linalg.solve(matrix, np.ones(2))
    return kT * np.dot(frac, amplitude) * 1e6


# Pure limits, and one gas divided into two labelled parts
assert abs(hard_sphere(0.0) - MU_AR) < 1e-9
assert abs(hard_sphere(1.0) - MU_HE) < 1e-9
assert abs(hard_sphere(0.37, (MU_AR, MU_AR), (M_AR, M_AR)) - MU_AR) < 1e-9

# Collision coefficients against directly sampled collisions (kT = 1)
rng = np.random.default_rng(7)


def sampled_coefficients(m_i, m_j, count=1_000_000):
    v_i = rng.normal(size=(count, 3)) / np.sqrt(m_i)
    v_j = rng.normal(size=(count, 3)) / np.sqrt(m_j)
    g = np.linalg.norm(v_i - v_j, axis=1)
    direction = rng.normal(size=(count, 3))
    direction /= np.linalg.norm(direction, axis=1)[:, None]
    centre = (m_i * v_i + m_j * v_j) / (m_i + m_j)
    v_new = centre + m_j / (m_i + m_j) * g[:, None] * direction

    def shear(mass, v):
        return mass * v * np.roll(v, 1, axis=1)

    change = shear(m_i, v_new) - shear(m_i, v_i)
    g_mean = np.sqrt(8 * (m_i + m_j) / (np.pi * m_i * m_j))
    result = []
    for stress in (shear(m_i, v_i), shear(m_j, v_j)):
        sample = -g / g_mean * np.mean(change * stress, axis=1)
        result.append((sample.mean(), sample.std() / np.sqrt(count)))
    return result


for pair in ((M_AR, M_HE), (M_HE, M_AR), (M_AR, M_AR)):
    for (value, error), formula in zip(sampled_coefficients(*pair),
                                       own_and_partner(*pair)):
        # five standard errors of the finite sample
        assert abs(value - formula) < 5 * error
        assert error < 0.05 * abs(formula)

hs_slope = initial_slope(hard_sphere)
assert hs_slope > 0
assert initial_slope(lambda x: hard_sphere(x, mass=(M_AR, M_AR))) < 0
cross_zero = brentq(
    lambda c: initial_slope(lambda x: hard_sphere(x, cross=c)), 0.9, 1.1)
grid = np.linspace(0, 1, 1001)
hs_curve = np.array([hard_sphere(x) for x in grid])
hs_small = np.array([hard_sphere(x, cross=0.95) for x in grid])

# Damping of argon stress per helium atom, relative to per argon atom
d_ar, d_he = diameter(MU_AR, M_AR), diameter(MU_HE, M_HE)
damp_he = (own_and_partner(M_AR, M_HE)[0] * mean_speed(M_AR, M_HE)
           * (0.5 * (d_ar + d_he)) ** 2)
damp_ar = (sum(own_and_partner(M_AR, M_AR)) * mean_speed(M_AR, M_AR)
           * d_ar**2)
damping_ratio = damp_he / damp_ar
assert damping_ratio < 1

# ---------- Sizes of neglected effects and boundary layer ----------
T_HOT, EXP_AR, EXP_HE = 1000.0, 0.75, 0.67   # rough exponents
mu_hot = (MU_AR * (T_HOT / T) ** EXP_AR, MU_HE * (T_HOT / T) ** EXP_HE)
r_hot = mu_hot[0] / mu_hot[1]
rise_hot = wilke(X_EX, mu_hot) / mu_hot[0] - 1
assert r_hot < threshold(m) and rise_hot > 0
pressure = P_TORR * const.torr
density_effect = 2 * np.pi / 3 * pressure / kT * d_ar**3
free_path = (MU_HE * 1e-6 / pressure
             * np.sqrt(np.pi * kT / (2 * M_HE * const.atomic_mass)))
knudsen = free_path / CHANNEL
assert density_effect < 0.01 and knudsen < 0.01
mu_ex = wilke(X_EX)
mass_mix = (1 - X_EX) * M_AR + X_EX * M_HE
layer_mu = np.sqrt(mu_ex / MU_AR)
layer_all = np.sqrt(mu_ex / MU_AR * M_AR / mass_mix)


def percent(ratio):
    return 100 * (ratio - 1)


print(f"Temperature: {T:.0f} K; pressure: {P_TORR:.0f} Torr")
print(f"Channel height: {CHANNEL*1e3:.0f} mm")
print(f"Molar mass Ar, He: {M_AR:.2f}, {M_HE:.3f} g/mol")
print(f"Rough viscosity Ar, He: {MU_AR:.1f}, {MU_HE:.1f} uPa s")
print(f"Mass ratio m: {m:.4f}; sqrt(m): {np.sqrt(m):.4f}")
print(f"Wilke factor a = phi(Ar,He): {a:.4f}")
print(f"Wilke factor b = phi(He,Ar): {b:.4f}")
print(f"Product a*b: {a*b:.4f}; 1/r: {1/r:.4f}")
print(f"Viscosity ratio r: {r:.4f}; threshold r*: {threshold(m):.4f}")
print(f"Threshold r* for equal masses: {threshold(1.0):.4f}")
print(f"Initial helium gain mu2/b: {gain:.3f} uPa s")
print(f"Initial argon loss a*mu1: {loss:.3f} uPa s")
print(f"Initial slope d(mu)/dx: {slope:.3f} uPa s")
print(f"Argon part at x={X_EX:.2f}: "
      f"{(1-X_EX)*MU_AR/(1-X_EX+X_EX*a):.3f} uPa s")
print(f"Helium part at x={X_EX:.2f}: "
      f"{X_EX*MU_HE/(X_EX+(1-X_EX)*b):.3f} uPa s")
print(f"Wilke viscosity at x={X_EX:.2f}: {mu_ex:.3f} uPa s")
print(f"Rise at x={X_EX:.2f}: {percent(mu_ex/MU_AR):.2f} %")
print(f"Same x, equal masses: {mu_equal_mass:.3f} uPa s")
print(f"Parameter s: {s:.4f}")
print(f"Maximum at x_m: {x_m:.4f}; value: {wilke(x_m):.3f} uPa s")
print(f"Rise at maximum: {percent(wilke(x_m)/MU_AR):.2f} %")
print(f"Back to pure-argon viscosity at x_c: {x_c:.4f}")
print("x(He)   Wilke   hard spheres   (uPa s)")
for x in (0.0, 0.1, 0.25, 0.5, 0.75, 1.0):
    print(f"{x:.2f}   {wilke(x):.3f}   {hard_sphere(x):.3f}")
print(f"Hard-sphere diameter Ar, He: {d_ar*1e9:.4f}, {d_he*1e9:.4f} nm")
print(f"Hard-sphere initial slope: {hs_slope:.3f} uPa s")
print(f"Hard-sphere peak at x: {grid[hs_curve.argmax()]:.3f}; "
      f"rise: {percent(hs_curve.max()/MU_AR):.3f} %")
print(f"Cross diameter 5 % smaller, peak at x: "
      f"{grid[hs_small.argmax()]:.3f}; "
      f"rise: {percent(hs_small.max()/MU_AR):.2f} %")
print(f"Cross-diameter change that removes initial rise: "
      f"{percent(cross_zero):+.2f} %")
print(f"Argon stress damping, per He / per Ar: {damping_ratio:.3f}")
print(f"Rough temperature exponents Ar, He: {EXP_AR}, {EXP_HE}")
print(f"Viscosity ratio r at {T_HOT:.0f} K: {r_hot:.3f}")
print(f"Wilke rise at {T_HOT:.0f} K, x={X_EX:.2f}: {100*rise_hot:.2f} %")
print(f"Finite-density parameter (Ar): {density_effect:.1e}")
print(f"Mean free path (He): {free_path*1e6:.2f} um")
print(f"Knudsen number (He): {knudsen:.1e}")
print(f"Mean molar mass at x={X_EX:.2f}: {mass_mix:.2f} g/mol")
print(f"Thin-layer thickness change, viscosity only: {percent(layer_mu):.2f} %")
print(f"Thin-layer thickness change, with density: {percent(layer_all):.2f} %")
print("checks complete")
```

Printed output:

```
Temperature: 300 K; pressure: 100 Torr
Channel height: 20 mm
Molar mass Ar, He: 39.95, 4.003 g/mol
Rough viscosity Ar, He: 23.0, 20.0 uPa s
Mass ratio m: 0.1002; sqrt(m): 0.3165
Wilke factor a = phi(Ar,He): 0.2743
Wilke factor b = phi(He,Ar): 2.3804
Product a*b: 0.6529; 1/r: 0.8696
Viscosity ratio r: 1.1500; threshold r*: 1.6487
Threshold r* for equal masses: 1.0000
Initial helium gain mu2/b: 8.402 uPa s
Initial argon loss a*mu1: 6.309 uPa s
Initial slope d(mu)/dx: 2.093 uPa s
Argon part at x=0.10: 22.320 uPa s
Helium part at x=0.10: 0.892 uPa s
Wilke viscosity at x=0.10: 23.212 uPa s
Rise at x=0.10: 0.92 %
Same x, equal masses: 22.676 uPa s
Parameter s: 2.7471
Maximum at x_m: 0.5980; value: 24.027 uPa s
Rise at maximum: 4.46 %
Back to pure-argon viscosity at x_c: 0.8583
x(He)   Wilke   hard spheres   (uPa s)
0.00   23.000   23.000
0.10   23.212   23.059
0.25   23.530   23.120
0.50   23.966   23.059
0.75   23.769   22.449
1.00   20.000   20.000
Hard-sphere diameter Ar, He: 0.3565, 0.2151 nm
Hard-sphere initial slope: 0.642 uPa s
Hard-sphere peak at x: 0.328; rise: 0.567 %
Cross diameter 5 % smaller, peak at x: 0.543; rise: 4.27 %
Cross-diameter change that removes initial rise: +1.81 %
Argon stress damping, per He / per Ar: 0.440
Rough temperature exponents Ar, He: 0.75, 0.67
Viscosity ratio r at 1000 K: 1.266
Wilke rise at 1000 K, x=0.10: 0.66 %
Finite-density parameter (Ar): 3.1e-04
Mean free path (He): 1.48 um
Knudsen number (He): 7.4e-05
Mean molar mass at x=0.10: 36.36 g/mol
Thin-layer thickness change, viscosity only: 0.46 %
Thin-layer thickness change, with density: 5.31 %
checks complete
```
